**Localized active space energy: fragment coupling and the CASSCF bound**

The program tests the energy of an antisymmetrized product of fragment states, in which fragments K and L interact through the Coulomb field of their spin-summed densities D and the exchange field of their spin densities d. Here h denotes the one-electron integrals and g[p,q,r,s] = (pq|rs) the repulsion integrals. For a random three-fragment model, it asserts that the energy formula and, up to a constant, the effective fragment Hamiltonian agree with the full second-quantized Hamiltonian. It also asserts the errors of minus and plus half an exchange integral that arise when fragment spin projection or electron number is not definite. For two stretched H2 molecules in the 6-31G basis, it asserts orbital stationarity at 2.0 angstrom, the ordering RHF > LASSCF > CASSCF within numerical tolerance, and the separated limit. The output shows a LASSCF–CASSCF gap of 0.049 eV at 2.0 angstrom, of which 0.033 eV is charge transfer. Between 6 and 9 angstrom, the part of the gap at fixed fragment charges falls with an exponent of -5.92, close to the leading dispersion law.

## Verification by program

```python
"""Localized active space (LAS) energy of a product of fragment states.

Result under test, for fragments K with definite electron number and spin
projection, in disjoint orthonormal orbital sets:
  E = sum_K <H_K> + sum_{K<L} [ (pq|rs) D^K_pq D^L_rs
                                - sum_s (pq|rs) d^{K,s}_ps d^{L,s}_rq ]
and E(LAS) >= E(CASCI in the same orbitals) >= E(CASSCF).
h: one-electron integrals; g[p,q,r,s] = (pq|rs), charge-density order;
d[s,p,q] = <a+_ps a_qs>: spin density matrix; D = sum over spin of d.
Fock-space modes are ordered orbital by orbital, spin up before spin down.
Algebra is in atomic units; printed energies are in eV unless marked hartree,
lengths in angstrom.
"""
from functools import lru_cache
import numpy as np
import scipy.sparse as sp
from scipy.constants import physical_constants
from scipy.linalg import expm, expm_frechet, null_space
from scipy.optimize import minimize
from pyscf import gto, scf, mcscf, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
rng = np.random.default_rng(7)


def annihilators(norb):
    lower = sp.csr_matrix(np.array([[0.0, 1.0], [0.0, 0.0]]))
    sign = sp.csr_matrix(np.diag([1.0, -1.0]))
    unit = sp.identity(2, format="csr")
    result = []
    for j in range(2 * norb):
        op = sp.identity(1, format="csr")
        for i in range(2 * norb):
            factor = sign if i < j else (lower if i == j else unit)
            op = sp.kron(op, factor, format="csr")
        result.append(op)
    return result


def occupations(norb):
    m = 2 * norb
    return (np.arange(2**m)[:, None] >> np.arange(m - 1, -1, -1)) & 1


@lru_cache(maxsize=None)
def excitations(norb):
    a = annihilators(norb)
    return [[(a[2*p].T @ a[2*q] + a[2*p+1].T @ a[2*q+1]).tocsr()
             for q in range(norb)] for p in range(norb)]


def full_hamiltonian(h, g):
    """Second-quantized Hamiltonian in the complete Fock space."""
    n = len(h)
    exc = excitations(n)
    k = h - 0.5 * np.einsum("pqqs->ps", g)
    unit = sp.identity(4**n, format="csr")
    total = sp.csr_matrix((4**n, 4**n))
    for p in range(n):
        for q in range(n):
            inner = k[p, q] * unit
            for r in range(n):
                for s in range(n):
                    inner = inner + 0.5 * g[p, q, r, s] * exc[r][s]
            total = total + exc[p][q] @ inner
    return total


def fragment_operators(norb, n_up, n_down):
    """Sector indices, one-body and two-body operators of one fragment."""
    a = [x.toarray() for x in annihilators(norb)]
    one = np.array([[[a[2*p+s].T @ a[2*q+s] for q in range(norb)]
                     for p in range(norb)] for s in range(2)])
    summed = one.sum(axis=0)
    two = np.einsum("pqij,rsjk->pqrsik", summed, summed)
    for q in range(norb):
        two[:, q, q, :] -= summed
    occ = occupations(norb)
    idx = np.where((occ[:, 0::2].sum(1) == n_up)
                   & (occ[:, 1::2].sum(1) == n_down))[0]
    return (idx, one[..., idx[:, None], idx],
            two[..., idx[:, None], idx], 4**norb)


def fragment_matrix(h_spin, g, ops):
    return (np.einsum("xpq,xpqij->ij", h_spin, ops[1])
            + 0.5 * np.einsum("pqrs,pqrsij->ij", g, ops[2]))


def spin_density(ops, c):
    return np.einsum("xpqij,i,j->xpq", ops[1], c, c)


def product_state(all_ops, vectors):
    state = np.ones(1)
    for ops, c in zip(all_ops, vectors):
        local = np.zeros(ops[3])
        local[ops[0]] = c
        state = np.kron(state, local)
    return state


def dressed_h(h, g, others):
    """Spin-resolved mean field made by the densities of other fragments."""
    coulomb = np.einsum("pqrs,rs->pq", g, others.sum(axis=0))
    return h + coulomb - np.einsum("pqrs,xrq->xps", g, others)


def las_terms(h, g, blocks, all_ops, vectors):
    """Fragment energies, Coulomb coupling and exchange coupling."""
    dens = [spin_density(o, c) for o, c in zip(all_ops, vectors)]
    internal = []
    for b, o, c in zip(blocks, all_ops, vectors):
        bare = np.array([h[b, b], h[b, b]])
        internal.append(c @ fragment_matrix(bare, g[b, b, b, b], o) @ c)
    coulomb = exchange = 0.0
    for i, bi in enumerate(blocks):
        for j in range(i + 1, len(blocks)):
            bj = blocks[j]
            coulomb += np.einsum("pqrs,pq,rs", g[bi, bi, bj, bj],
                                 dens[i].sum(0), dens[j].sum(0))
            exchange -= np.einsum("pqrs,xps,xrq", g[bi, bj, bj, bi],
                                  dens[i], dens[j])
    return internal, coulomb, exchange


# ---- random model: energy formula and effective fragment Hamiltonian ----
n_model = 5
h_model = rng.normal(size=(n_model, n_model))
h_model = h_model + h_model.T
factors = rng.normal(size=(6, n_model, n_model))
factors = 0.3 * (factors + factors.transpose(0, 2, 1))
g_model = np.einsum("xpq,xrs->pqrs", factors, factors)
H_model = full_hamiltonian(h_model, g_model)
blocks_model = [slice(0, 1), slice(1, 3), slice(3, 5)]
worst_energy = worst_field = 0.0
for sectors in ([(1, 1), (1, 1), (0, 1)], [(1, 1), (2, 1), (1, 0)]):
    ops_model = [fragment_operators(b.stop - b.start, *s)
                 for b, s in zip(blocks_model, sectors)]
    vecs = [rng.normal(size=len(o[0])) for o in ops_model]
    vecs = [v / np.linalg.norm(v) for v in vecs]
    psi = product_state(ops_model, vecs)
    internal, coul, exch = las_terms(h_model, g_model, blocks_model,
                                     ops_model, vecs)
    error = abs(psi @ (H_model @ psi) - (sum(internal) + coul + exch))
    worst_energy = max(worst_energy, error)
    columns = np.array([product_state(ops_model, [vecs[0], e, vecs[2]])
                        for e in np.eye(len(vecs[1]))]).T
    projected = columns.T @ (H_model @ columns)
    others = np.zeros((2, n_model, n_model))
    for k in (0, 2):
        b = blocks_model[k]
        others[:, b, b] = spin_density(ops_model[k], vecs[k])
    b = blocks_model[1]
    field = dressed_h(h_model, g_model, others)
    effective = fragment_matrix(field[:, b, b], g_model[b, b, b, b],
                                ops_model[1])
    shift = projected - effective
    worst_field = max(worst_field,
                      np.abs(shift - shift[0, 0] * np.eye(len(shift))).max())
assert worst_energy < 1e-9 and worst_field < 1e-9

# ---- the formula can fail if one of the two conditions is dropped ----
h2, g2 = h_model[:2, :2], g_model[:2, :2, :2, :2]
H2 = full_hamiltonian(h2, g2)
K2 = g2[0, 1, 1, 0]
collinear = h2[0, 0] + h2[1, 1] + g2[0, 0, 1, 1] - 0.5 * K2
tilted = np.array([0.0, 1.0, 1.0, 0.0]) / np.sqrt(2)
mixed = np.array([1.0, 0.0, 0.0, 1.0]) / np.sqrt(2)
state = np.kron(tilted, tilted)
tilt_error = state @ (H2 @ state) - collinear
state = np.kron(mixed, mixed)
repulsion = 0.5 * (g2[0, 0, 0, 0] + g2[1, 1, 1, 1])
mix_error = state @ (H2 @ state) - collinear - repulsion
assert abs(K2) > 1e-3
assert abs(tilt_error + 0.5 * K2) < 1e-10
assert abs(mix_error - 0.5 * K2) < 1e-10

# ---- LASSCF for two H2 molecules, two electrons in two orbitals each ----
BLOCKS = [slice(0, 2), slice(2, 4)]
SINGLET_OPS = fragment_operators(2, 1, 1)
OPS = [SINGLET_OPS, SINGLET_OPS]


def las_ci(h, g):
    """Alternate fragment diagonalizations until the densities settle."""
    dens = np.zeros((2, 4, 4))
    dens[:, 0, 0] = dens[:, 2, 2] = 1.0
    vectors, values = [None, None], [0.0, 0.0]
    for _ in range(400):
        old = dens.copy()
        for k, b in enumerate(BLOCKS):
            others = dens.copy()
            others[:, b, b] = 0.0
            field = dressed_h(h, g, others)
            w, v = np.linalg.eigh(
                fragment_matrix(field[:, b, b], g[b, b, b, b], OPS[k]))
            vectors[k], values[k] = v[:, 0], w[0]
            dens[:, b, b] = spin_density(OPS[k], v[:, 0])
        if np.abs(dens - old).max() < 1e-11:
            break
    return dens, vectors, values


def make_molecule(separation, bond, pairs=2):
    atoms = []
    for k in range(pairs):
        for z in (0.0, bond):
            atoms.append(("H", (k * separation / BOHR, 0.0, z / BOHR)))
    return gto.M(atom=atoms, basis="6-31g", unit="Bohr", verbose=0)


def las_scf(mol):
    s = mol.intor("int1e_ovlp")
    h_ao = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    g_ao = mol.intor("int2e")
    n = len(s)
    w, v = np.linalg.eigh(s)
    s_half, s_inv_half = (v * np.sqrt(w)) @ v.T, (v / np.sqrt(w)) @ v.T
    atomic = np.kron(np.eye(4), np.ones((2, 1)))
    guess = atomic @ np.kron(np.eye(2), np.array([[1.0, 1.0], [1.0, -1.0]]))
    w, v = np.linalg.eigh(guess.T @ s @ guess)
    active = guess @ (v / np.sqrt(w)) @ v.T
    empty = s_inv_half @ null_space((s_half @ active).T)
    c_start = np.hstack([active, empty])
    pairs = [(i, j) for i in range(4) for j in range(i + 1, n)
             if j >= 4 or (i < 2 <= j)]
    rows, cols = np.array(pairs).T

    def integrals(c):
        half = np.einsum("mnkl,nq,kr,ls->mqrs", g_ao, c, c, c, optimize=True)
        return c.T @ h_ao @ c, np.einsum("mp,mqrs->pqrs", c, half), half

    def generator(x):
        kappa = np.zeros((n, n))
        kappa[rows, cols] = x
        kappa[cols, rows] = -x
        return kappa

    def energy_and_gradient(x):
        kappa = generator(x)
        c = (c_start @ expm(kappa))[:, :4]
        h, g, half = integrals(c)
        dens, vectors, _ = las_ci(h, g)
        total = dens.sum(axis=0)
        pair = (np.einsum("pq,rs->pqrs", total, total)
                - np.einsum("xps,xrq->pqrs", dens, dens))
        for b, o, u in zip(BLOCKS, OPS, vectors):
            pair[b, b, b, b] = np.einsum("pqrsij,i,j->pqrs", o[2], u, u)
        energy = np.sum(h * total) + 0.5 * np.sum(g * pair)
        slope = 2 * h_ao @ c @ total
        slope += 2 * np.einsum("mqrs,pqrs->mp", half, pair)
        outer = np.zeros((n, n))
        outer[:, :4] = c_start.T @ slope
        back = expm_frechet(kappa.T, outer, compute_expm=False)
        return energy, back[rows, cols] - back[cols, rows]

    x0 = 0.02 * rng.normal(size=len(pairs))
    opt = minimize(energy_and_gradient, x0, jac=True, method="BFGS",
                   options={"gtol": 1e-6, "maxiter": 600})
    assert np.abs(opt.jac).max() < 2e-5
    c_full = c_start @ expm(generator(opt.x))
    h, g, _ = integrals(c_full[:, :4])
    dens, vectors, values = las_ci(h, g)
    assert np.abs(dens[0] - dens[1]).max() < 1e-7
    own = np.sum((s_half @ c_full[:, :2])[:4] ** 2) / 2
    return dict(c=c_full, h=h, g=g, dens=dens, vectors=vectors,
                values=values, energy=opt.fun + mol.energy_nuc(),
                integrals=integrals, own=own)


def best_casscf(mf, size, starts):
    found = []
    for orbitals in starts:
        mc = mcscf.CASSCF(mf, size, size)
        mc.conv_tol = 1e-10
        mc.max_cycle_macro = 100
        energy = mc.kernel(orbitals)[0]
        if mc.converged:
            found.append(energy)
    assert found
    return min(found)


bond = 1.2
main_distance = 2.0
distances = [1.5, 2.0, 3.0, 6.0, 9.0]
mol_single = make_molecule(0.0, bond, pairs=1)
mf_single = scf.RHF(mol_single).run(conv_tol=1e-11)
e_single = best_casscf(mf_single, 2, [mf_single.mo_coeff])
occ4 = occupations(4)
sector = (occ4[:, 0::2].sum(1) == 2) & (occ4[:, 1::2].sum(1) == 2)
neutral_sector = sector & (occ4[:, :4].sum(1) == 2)


def lowest(matrix, mask):
    idx = np.where(mask)[0]
    return np.linalg.eigvalsh(matrix[np.ix_(idx, idx)])[0]


results = {}
for distance in distances:
    mol = make_molecule(distance, bond)
    mf = scf.RHF(mol).run(conv_tol=1e-11)
    las = las_scf(mol)
    nuc = mol.energy_nuc()
    H = full_hamiltonian(las["h"], las["g"]).toarray()
    psi = product_state(OPS, las["vectors"])
    assert abs(psi @ H @ psi + nuc - las["energy"]) < 1e-8
    neutral = lowest(H, neutral_sector) + nuc
    casci = lowest(H, sector) + nuc
    casci_pyscf = mcscf.CASCI(mf, 4, 4).kernel(las["c"])[0]
    assert abs(casci - casci_pyscf) < 1e-7
    casscf = best_casscf(mf, 4, [las["c"], mf.mo_coeff])
    assert mf.e_tot > las["energy"] > neutral
    assert neutral > casci - 1e-10 and casci > casscf - 1e-8
    results[distance] = dict(las=las, rhf=mf.e_tot, neutral=neutral,
                             casci=casci, casscf=casscf, nuc=nuc, H=H,
                             psi=psi)

# separated limit: the product energy becomes the sum of two molecules
assert abs(results[9.0]["las"]["energy"] - 2 * e_single) < 1e-5

# long-range entanglement at fixed charges behaves as dispersion
gain = {r: results[r]["las"]["energy"] - results[r]["neutral"]
        for r in distances}
exponent = np.log(gain[9.0] / gain[6.0]) / np.log(9.0 / 6.0)
assert abs(exponent + 6) < 0.3

# ---- detailed example at the main distance ----
main = results[main_distance]
las = main["las"]
internal, coul, exch = las_terms(las["h"], las["g"], BLOCKS, OPS,
                                 las["vectors"])
assembled = sum(internal) + coul + exch + main["nuc"]
assert abs(assembled - las["energy"]) < 1e-8
from_values = sum(las["values"]) - coul - exch + main["nuc"]
assert abs(from_values - las["energy"]) < 1e-8
assert las["own"] > 0.8

# stationarity under arbitrary orbital rotations, by finite differences
step, worst_slope = 1e-3, 0.0
for _ in range(3):
    turn = rng.normal(size=(8, 8))
    turn = turn - turn.T
    turn /= np.linalg.norm(turn)
    sides = []
    for sign in (1, -1):
        c = (las["c"] @ expm(sign * step * turn))[:, :4]
        h_rot, g_rot, _ = las["integrals"](c)
        sides.append(main["psi"] @ (full_hamiltonian(h_rot, g_rot)
                                    @ main["psi"]))
    worst_slope = max(worst_slope, abs(sides[0] - sides[1]) / (2 * step))
assert worst_slope < 2e-5

# triplet fragments: parallel against opposite spin projections
up, down = fragment_operators(2, 2, 0), fragment_operators(2, 0, 2)
one = np.ones(1)
parallel = product_state([up, up], [one, one])
opposite = product_state([up, down], [one, one])
e_parallel = parallel @ main["H"] @ parallel + main["nuc"]
e_opposite = opposite @ main["H"] @ opposite + main["nuc"]
exchange_sum = sum(las["g"][p, q, q, p] for p in (0, 1) for q in (2, 3))
assert abs(e_opposite - e_parallel - exchange_sum) < 1e-9
assert exchange_sum > 1e-6

natural = np.linalg.eigvalsh(las["dens"].sum(axis=0)[:2, :2])


def show(label, value, digits=5):
    print(f"{label}: {round(value * EV, digits) + 0.0:.{digits}f} eV")


print(f"Random model, largest energy error: {worst_energy:.1e} hartree")
print(f"Random model, largest field error: {worst_field:.1e} hartree")
print(f"Tilted spins, error / exchange integral: {tilt_error / K2:.4f}")
print(f"Mixed number, error / exchange integral: {mix_error / K2:.4f}")
print(f"H-H bond length: {bond:.1f} angstrom; basis 6-31G")
show("One H2, CASSCF(2,2)", e_single)
print(f"Details at separation {main_distance:.1f} angstrom")
show("  Fragment A internal energy", internal[0])
show("  Fragment B internal energy", internal[1])
show("  Coulomb coupling", coul)
show("  Exchange coupling", exch)
show("  Nuclear repulsion", main["nuc"])
show("  LASSCF total", las["energy"])
show("  Fragment A effective eigenvalue", las["values"][0])
show("  Fragment B effective eigenvalue", las["values"][1])
print(f"  LASSCF total converted: {las['energy']:.6f} hartree")
print(f"  CASSCF total converted: {main['casscf']:.6f} hartree")
print(f"  Natural occupations of A: {natural[1]:.4f}, {natural[0]:.4f}")
print(f"  Weight of A orbitals on own molecule: {las['own']:.4f}")
print(f"  Largest orbital slope: {worst_slope:.1e} hartree")
show("  Triplets, parallel M", e_parallel)
show("  Triplets, opposite M", e_opposite)
show("  Sum of inter-fragment exchange integrals", exchange_sum)
for r in distances:
    d = results[r]
    e_las = d["las"]["energy"]
    print(f"Separation {r:.1f} angstrom")
    print(f"  RHF {d['rhf']*EV:.5f} eV, LASSCF {e_las*EV:.5f} eV, "
          f"CASSCF {d['casscf']*EV:.5f} eV")
    show("  LASSCF minus two separate H2", e_las - 2 * e_single)
    show("  Gap LASSCF - CASSCF", e_las - d["casscf"])
    show("  Gap part, fixed-charge entanglement", gain[r], 6)
    show("  Gap part, charge transfer", d["neutral"] - d["casci"])
    show("  Gap part, orbital relaxation", d["casci"] - d["casscf"])
print(f"Fixed-charge gap exponent, 6 to 9 angstrom: {exponent:.3f}")
print("finished without a failed check")
```

Output:

```
Random model, largest energy error: 1.8e-15 hartree
Random model, largest field error: 3.6e-15 hartree
Tilted spins, error / exchange integral: -0.5000
Mixed number, error / exchange integral: 0.5000
H-H bond length: 1.2 angstrom; basis 6-31G
One H2, CASSCF(2,2): -29.75921 eV
Details at separation 2.0 angstrom
  Fragment A internal energy: -67.92835 eV
  Fragment B internal energy: -67.92836 eV
  Coulomb coupling: 26.22747 eV
  Exchange coupling: -0.09895 eV
  Nuclear repulsion: 50.74665 eV
  LASSCF total: -58.98153 eV
  Fragment A effective eigenvalue: -41.79983 eV
  Fragment B effective eigenvalue: -41.79983 eV
  LASSCF total converted: -2.167531 hartree
  CASSCF total converted: -2.169319 hartree
  Natural occupations of A: 1.9017, 0.0983
  Weight of A orbitals on own molecule: 0.9980
  Largest orbital slope: 2.2e-07 hartree
  Triplets, parallel M: -47.28714 eV
  Triplets, opposite M: -47.17747 eV
  Sum of inter-fragment exchange integrals: 0.10967 eV
Separation 1.5 angstrom
  RHF -55.17647 eV, LASSCF -57.39295 eV, CASSCF -57.59260 eV
  LASSCF minus two separate H2: 2.12547 eV
  Gap LASSCF - CASSCF: 0.19965 eV
  Gap part, fixed-charge entanglement: 0.039138 eV
  Gap part, charge transfer: 0.14337 eV
  Gap part, orbital relaxation: 0.01714 eV
Separation 2.0 angstrom
  RHF -56.85330 eV, LASSCF -58.98153 eV, CASSCF -59.03019 eV
  LASSCF minus two separate H2: 0.53689 eV
  Gap LASSCF - CASSCF: 0.04865 eV
  Gap part, fixed-charge entanglement: 0.014367 eV
  Gap part, charge transfer: 0.03305 eV
  Gap part, orbital relaxation: 0.00124 eV
Separation 3.0 angstrom
  RHF -57.42385 eV, LASSCF -59.49093 eV, CASSCF -59.49529 eV
  LASSCF minus two separate H2: 0.02749 eV
  Gap LASSCF - CASSCF: 0.00436 eV
  Gap part, fixed-charge entanglement: 0.002038 eV
  Gap part, charge transfer: 0.00228 eV
  Gap part, orbital relaxation: 0.00004 eV
Separation 6.0 angstrom
  RHF -57.45719 eV, LASSCF -59.51832 eV, CASSCF -59.51836 eV
  LASSCF minus two separate H2: 0.00010 eV
  Gap LASSCF - CASSCF: 0.00004 eV
  Gap part, fixed-charge entanglement: 0.000038 eV
  Gap part, charge transfer: 0.00000 eV
  Gap part, orbital relaxation: 0.00000 eV
Separation 9.0 angstrom
  RHF -57.45733 eV, LASSCF -59.51841 eV, CASSCF -59.51841 eV
  LASSCF minus two separate H2: 0.00001 eV
  Gap LASSCF - CASSCF: 0.00000 eV
  Gap part, fixed-charge entanglement: 0.000003 eV
  Gap part, charge transfer: 0.00000 eV
  Gap part, orbital relaxation: 0.00000 eV
Fixed-charge gap exponent, 6 to 9 angstrom: -5.920
finished without a failed check
```
